**Midpoint of two-step ammonia binding to a magnesium precursor**

For stepwise binding constants K1 and K2, the mean ligand number n of the gaseous precursor is one at the free ammonia pressure p_mid = 1/√(K1 K2). The program obtains the fractions of M, ML and ML2 from the stationary state of a kinetic rate matrix and finds the midpoint by root search. It asserts the midpoint law for three pairs of constants, together with the symmetry, the slope, the maximum of ML and the rise of n on a pressure grid. Further assertions cover the temperature laws, the ammonia balance by free-energy minimization in a closed vessel, and the shift caused by condensation of ML2. For the round model parameters, the output gives p_mid = 2.24 Torr at 300 K and a midpoint temperature of 349 K at 50 Torr of ammonia. It also sizes several neglected effects with rough assumed inputs. The largest of these are a factor of 7.4 in p_mid at 300 K from an enthalpy error of 5 kJ/mol per step and a sixfold lowering of the overall midpoint by condensation of ML2. The sixfold value holds for the assumed tenfold supersaturation and only if ML itself does not condense.

## Numerical verification

```python
"""
Result under test: a precursor M that binds up to two ammonia molecules with
stepwise constants K1, K2 (1/pressure) carries on average one ammonia per
gaseous M at the free ammonia pressure p_mid = 1/sqrt(K1*K2).
Symbols: p = free ammonia pressure, s = sqrt(K1/K2), x = p/p_mid,
mean ligand number n = f1 + 2*f2 with f0, f1, f2 the fractions of M, ML, ML2.
Populations are obtained from the stationary state of a kinetic scheme.
Model parameters are round values, not data for a particular molecule.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize, minimize_scalar

R = const.R
TORR = const.torr
P_STD = const.bar / TORR          # standard pressure, Torr


def rate_matrix(K1, K2, p, kf1=1.0, kf2=3.0):
    """Rates between M, ML, ML2; reverse rates follow from equilibrium."""
    a1, a2, b1, b2 = kf1 * p, kf2 * p, kf1 / K1, kf2 / K2
    return np.array([[-a1, b1, 0.0],
                     [a1, -b1 - a2, b2],
                     [0.0, a2, -b2]])


def fractions(K1, K2, p):
    A = rate_matrix(K1, K2, p)
    A[1] = 1.0                    # replace one redundant row by the sum rule
    return np.linalg.solve(A, np.array([0.0, 1.0, 0.0]))


def mean_ligands(K1, K2, p):
    f = fractions(K1, K2, p)
    return f[1] + 2 * f[2]


def midpoint_numeric(K1, K2):
    return np.exp(brentq(lambda u: mean_ligands(K1, K2, np.exp(u)) - 1,
                         -15, 15, xtol=1e-12))


# ---- general tests: strong first step, cooperative, independent sites ----
for K1, K2 in [(6.0, 0.03), (0.02, 5.0), (2.0, 0.5)]:
    pm, s = 1 / np.sqrt(K1 * K2), np.sqrt(K1 / K2)
    assert abs(midpoint_numeric(K1, K2) / pm - 1) < 1e-8
    f = fractions(K1, K2, pm)
    assert np.allclose(f, [1 / (2 + s), s / (2 + s), 1 / (2 + s)], atol=1e-10)
    grid = np.exp(np.linspace(-6, 6, 121))
    n_grid = np.array([mean_ligands(K1, K2, pm * x) for x in grid])
    assert np.all(np.diff(n_grid) > 0)
    assert np.allclose(n_grid + n_grid[::-1], 2, atol=1e-9)
    h = 1e-4
    slope = (mean_ligands(K1, K2, pm * np.exp(h))
             - mean_ligands(K1, K2, pm * np.exp(-h))) / (2 * h)
    assert abs(slope - 2 / (2 + s)) < 1e-6
    # slope equals the variance of the ligand number, also off the midpoint
    p_off = 2.7 * pm
    g = fractions(K1, K2, p_off)
    variance = g[1] + 4 * g[2] - (g[1] + 2 * g[2])**2
    slope_off = (mean_ligands(K1, K2, p_off * np.exp(h))
                 - mean_ligands(K1, K2, p_off * np.exp(-h))) / (2 * h)
    assert abs(slope_off - variance) < 1e-6
    best = minimize_scalar(lambda u: -fractions(K1, K2, np.exp(u))[1],
                           bounds=(-10, 10), method="bounded",
                           options={"xatol": 1e-8})
    # a flat maximum fixes its position only to about sqrt(rounding error)
    assert abs(best.x - np.log(pm)) < 1e-3

# ---- worked example: thermochemistry of the two binding steps ----
dH = np.array([-60e3, -50e3])     # J/mol
dS = np.array([-130.0, -140.0])   # J/(mol K)
H, S = dH.mean(), dS.mean()
T0 = 300.0                        # K
P_MG = 0.01                       # magnesium precursor, Torr
P_NH3 = 50.0                      # free ammonia in the feed, Torr


def constants_at(T):
    return np.exp(-(dH - T * dS) / (R * T)) / P_STD


def p_mid_formula(T):
    return P_STD * np.exp(H / (R * T) - S / R)


K1, K2 = constants_at(T0)
p_mid = midpoint_numeric(K1, K2)
s = np.sqrt(K1 / K2)
temps = [300.0, 325.0, 350.0, 375.0, 400.0]
for T in temps:
    assert abs(midpoint_numeric(*constants_at(T)) / p_mid_formula(T) - 1) < 1e-8
dT = 0.01
log_slope = (np.log(midpoint_numeric(*constants_at(T0 + dT)))
             - np.log(midpoint_numeric(*constants_at(T0 - dT)))) / (2 * dT)
assert abs(log_slope + H / (R * T0**2)) < 1e-6
T_mid = brentq(lambda T: mean_ligands(*constants_at(T), P_NH3) - 1, 280, 500)
assert abs(T_mid - H / (S + R * np.log(P_NH3 / P_STD))) < 1e-6

# ---- closed vessel: free-energy minimum, pressures in units of p_mid ----
mg_total = 1.7
nh3_total = 1.0 + mg_total


def free_energy(q):
    amounts = np.array([mg_total - q[0] - q[1], q[0], q[1],
                        nh3_total - q[0] - 2 * q[1]])
    if np.any(amounts <= 0):
        return 1e6
    mu0 = np.array([0.0, -np.log(s), 0.0, 0.0])   # K1 = s, K2 = 1/s here
    return float(np.sum(amounts * (mu0 + np.log(amounts) - 1)))


opt = minimize(free_energy, [0.5, 0.3], method="Nelder-Mead",
               options={"xatol": 1e-9, "fatol": 1e-14, "maxiter": 3000})
free_nh3 = nh3_total - opt.x[0] - 2 * opt.x[1]
bound_per_mg = (opt.x[0] + 2 * opt.x[1]) / mg_total
# minimum position is limited by the square root of rounding error
assert abs(free_nh3 - 1) < 1e-4 and abs(bound_per_mg - 1) < 1e-4

# ---- condensation of ML2 at an assumed tenfold supersaturation ----
# ML is assumed to stay in the gas; the shift can vanish if it condenses too
supersat = 10.0
r = fractions(K1, K2, p_mid)[2] / supersat   # saturation pressure / P_MG


def ligands_with_condensate(p):
    f = fractions(K1, K2, p)
    gas = min(1.0, r / f[2])
    return gas * (f[1] + 2 * f[2]) + (1 - gas) * 2


p_cond = brentq(lambda p: ligands_with_condensate(p) - 1, 0.01 * p_mid, p_mid)
x_cond = (r * s + np.sqrt((r * s)**2 + 8 * r)) / 2
assert fractions(K1, K2, p_cond)[2] > r      # condensate really is present
assert abs(p_cond / p_mid - x_cond) < 1e-8
n_cond = ligands_with_condensate(p_mid)

# ---- other neglected effects, with rough assumed inputs ----
uptake = P_MG / p_mid
B_virial = -300e-6                           # m^3/mol
nonideal = np.expm1(B_virial * P_NH3 * TORR / (R * T_mid))
dCp, T_ref = 20.0, 298.15                    # J/(mol K) per step, K
lnK_shift = quad(lambda T: dCp * (T - T_ref) / (R * T**2), T_ref, T_mid)[0]
assert abs(lnK_shift - dCp / R * (np.log(T_mid / T_ref) - 1
                                  + T_ref / T_mid)) < 1e-10
cp_effect = np.expm1(-lnK_shift)
dH_error = 5e3                               # J/mol in each step
error_factor = np.exp(dH_error / (R * T0))
shifted = np.exp(-(dH + dH_error - T0 * dS) / (R * T0)) / P_STD
assert abs(midpoint_numeric(*shifted) / p_mid - error_factor) < 1e-6

diameter, steric, t_res = 0.5e-9, 1e-3, 1.0  # m, -, s
m1, m2 = 154.5e-3 / const.N_A, 17.0e-3 / const.N_A
speed = np.sqrt(8 * const.k * T0 * (m1 + m2) / (np.pi * m1 * m2))
k_bind = steric * np.pi * diameter**2 * speed          # m^3/s
k_torr = k_bind * TORR / (const.k * T0)                # 1/(s Torr)
eig = np.linalg.eigvals(rate_matrix(K1, K2, p_mid, k_torr, k_torr))
t_relax = 1 / np.sort(np.abs(eig))[1]
assert t_relax < 0.1 * t_res
barrier, prefactor = 120e3, 1e13             # J/mol, 1/s
lost = -np.expm1(-prefactor * np.exp(-barrier / (R * T_mid)) * t_res)

# ---- output ----
print(f"dH1, dH2 = {dH[0]/1e3:.0f}, {dH[1]/1e3:.0f} kJ/mol")
print(f"dS1, dS2 = {dS[0]:.0f}, {dS[1]:.0f} J/(mol K)")
print(f"step averages H = {H/1e3:.0f} kJ/mol, S = {S:.0f} J/(mol K)")
print(f"standard pressure = {P_STD:.2f} Torr")
print(f"Mg precursor = {P_MG} Torr, feed ammonia = {P_NH3:.0f} Torr")
dG = (dH - T0 * dS) / 1e3
print(f"dG1, dG2 at {T0:.0f} K = {dG[0]:.1f}, {dG[1]:.1f} kJ/mol")
print(f"K1 at {T0:.0f} K = {K1:.4f} 1/Torr")
print(f"K2 at {T0:.0f} K = {K2:.5f} 1/Torr")
print(f"K1*K2 = {K1*K2:.5f} 1/Torr^2")
print(f"s = sqrt(K1/K2) = {s:.3f}")
print(f"midpoint pressure (root search) = {p_mid:.4f} Torr")
print(f"midpoint pressure (formula) = {1/np.sqrt(K1*K2):.4f} Torr")
print(f"midpoint pressure in SI = {p_mid*TORR:.1f} Pa")
print(f"slope dn/dlnp at midpoint = {2/(2+s):.4f}")
print("ammonia (Torr): fractions M, ML, ML2; mean number n")
for p in [p_mid / 10, p_mid, 10 * p_mid, P_NH3]:
    f = fractions(K1, K2, p)
    print(f"  {p:8.4f}: {f[0]:.4f} {f[1]:.4f} {f[2]:.4f}; "
          f"{f[1]+2*f[2]:.4f}")
print(f"total ammonia at midpoint = {p_mid+P_MG:.4f} Torr")
print("T (K): midpoint pressure (Torr); n at feed ammonia")
for T in temps:
    k1, k2 = constants_at(T)
    print(f"  {T:.0f}: {midpoint_numeric(k1, k2):.3f}; "
          f"{mean_ligands(k1, k2, P_NH3):.4f}")
print(f"dln(p_mid)/dT at {T0:.0f} K = {100*log_slope:.2f} %/K")
print(f"midpoint temperature at feed ammonia = {T_mid:.1f} K")
print("closed-vessel test, pressures in units of p_mid:")
print(f"  Mg {mg_total:.1f}, total NH3 {nh3_total:.1f}, "
      f"free NH3 {free_nh3:.4f}")
print("neglected effects (rough assumed inputs):")
print(f"  ammonia uptake / p_mid = {100*uptake:.2f} %")
print(f"  virial coefficient = {B_virial*1e6:.0f} cm^3/mol")
print(f"  fugacity change at feed = {100*nonideal:.3f} %")
print(f"  dCp per step = {dCp:.0f} J/(mol K) from {T_ref} K")
print(f"  its change of p_mid at {T_mid:.1f} K = {100*cp_effect:.2f} %")
print(f"  dH error per step = {dH_error/1e3:.0f} kJ/mol")
print(f"  its factor on p_mid at {T0:.0f} K = {error_factor:.2f}")
print(f"  collision diameter {diameter*1e9:.1f} nm, steric {steric:.0e}")
print(f"  binding rate constant = {k_bind*1e6:.2e} cm^3/s")
print(f"  relaxation time at midpoint = {t_relax*1e3:.3f} ms")
print(f"  residence time = {t_res:.0f} s")
print(f"  loss barrier {barrier/1e3:.0f} kJ/mol, "
      f"prefactor {prefactor:.0e} 1/s")
print(f"  irreversible loss at {T_mid:.1f} K = {100*lost:.5f} %")
print(f"  ML2 supersaturation at p_mid = {supersat:.0f}")
print(f"  ML2 saturation pressure = {r*P_MG:.2e} Torr")
print(f"  n over gas and condensate at p_mid = {n_cond:.3f}")
print(f"  pressure where that average is 1 = {p_cond:.4f} Torr")
print(f"  ratio to gas-only midpoint = {p_cond/p_mid:.4f}")
print("all tests passed")
```

Running it gives:

```
dH1, dH2 = -60, -50 kJ/mol
dS1, dS2 = -130, -140 J/(mol K)
step averages H = -55 kJ/mol, S = -135 J/(mol K)
standard pressure = 750.06 Torr
Mg precursor = 0.01 Torr, feed ammonia = 50 Torr
dG1, dG2 at 300 K = -21.0, -8.0 kJ/mol
K1 at 300 K = 6.0431 1/Torr
K2 at 300 K = 0.03295 1/Torr
K1*K2 = 0.19909 1/Torr^2
s = sqrt(K1/K2) = 13.543
midpoint pressure (root search) = 2.2412 Torr
midpoint pressure (formula) = 2.2412 Torr
midpoint pressure in SI = 298.8 Pa
slope dn/dlnp at midpoint = 0.1287
ammonia (Torr): fractions M, ML, ML2; mean number n
    0.2241: 0.4230 0.5728 0.0042; 0.5813
    2.2412: 0.0643 0.8713 0.0643; 1.0000
   22.4116: 0.0042 0.5728 0.4230; 1.4187
   50.0000: 0.0012 0.3773 0.6215; 1.6202
total ammonia at midpoint = 2.2512 Torr
T (K): midpoint pressure (Torr); n at feed ammonia
  300: 2.241; 1.6202
  325: 12.221; 1.2413
  350: 52.299; 0.9926
  375: 184.376; 0.7378
  400: 555.281; 0.4322
dln(p_mid)/dT at 300 K = 7.35 %/K
midpoint temperature at feed ammonia = 349.2 K
closed-vessel test, pressures in units of p_mid:
  Mg 1.7, total NH3 2.7, free NH3 1.0000
neglected effects (rough assumed inputs):
  ammonia uptake / p_mid = 0.45 %
  virial coefficient = -300 cm^3/mol
  fugacity change at feed = -0.069 %
  dCp per step = 20 J/(mol K) from 298.15 K
  its change of p_mid at 349.2 K = -2.81 %
  dH error per step = 5 kJ/mol
  its factor on p_mid at 300 K = 7.42
  collision diameter 0.5 nm, steric 1e-03
  binding rate constant = 5.06e-13 cm^3/s
  relaxation time at midpoint = 0.026 ms
  residence time = 1 s
  loss barrier 120 kJ/mol, prefactor 1e+13 1/s
  irreversible loss at 349.2 K = 0.00112 %
  ML2 supersaturation at p_mid = 10
  ML2 saturation pressure = 6.43e-05 Torr
  n over gas and condensate at p_mid = 1.900
  pressure where that average is 1 = 0.3700 Torr
  ratio to gas-only midpoint = 0.1651
all tests passed
```
